Free flights across scattering-rate boundaries with one random number, part 2

An electron in the central valley of GaAs flies freely until it scatters. Its total rate Γ(t) is constant in each segment between the crossing times t₁ and t₂. We seek the end time T set by a random number r, uniform between 0 and 1. Times are in fs, and energies E are measured from the valley minimum.

An electron in flight at t scatters before t + dt with probability Γ(t) dt. Its survival probability (part (a)) is

S(t) = exp[−H(t)], with H(t) = ∫₀ᵗ Γ(t′) dt′.

The flight ends when the budget −ln r is spent (part (b)):

H(T) = −ln r.

The provisional time is τ = −ln r / Γ₁. At each boundary the time left is multiplied by Γ_old/Γ_new, and r is kept.

By part (e), a fresh random number at the boundary gives the same distribution, because r/S₁ is uniform among electrons that get there. Three rules are wrong: leaving the time left unchanged; using the inverse ratio, which gives the rate Γ₁²/Γ₂ after the first crossing; and restarting with the old r, which adds a dead time Γ₁t₁/Γ₂.

With Sⱼ = S(tⱼ), S₀ = 1 and S = 0 at the end of the last segment, part (f) gives the mean

⟨T⟩ = Σⱼ (Sⱼ₋₁ − Sⱼ)/Γⱼ.

If the first boundary is noticed late by δ, and the flight ends in segment 2 either way,

T_late − T = δ (1 − Γ₁/Γ₂).

The example has effective mass m = 0.067 free-electron masses, nonparabolicity α = 0.6 per eV and a field of 50 kV/cm. The wavevector k has a transverse component of 0.72 per nm and, along the force,

k∥(t) = −0.45 + 0.007596 t (k in 1/nm, t in fs).

E(1 + αE) = A k², with A = ħ²/2m = 0.56865 eV nm².

E starts at 0.3404 eV and is lowest at 0.2556 eV. The boundary is at 0.30 eV, with t₁ = 16.76 fs and t₂ = 101.72 fs. The three rates, 0.050, 0.010 and 0.050 per fs, are upper bounds on the model rate of part (j).

### (h) The random number is r = 0.12. Follow the flight to its end.

**Solution.** The budget is −ln 0.12 = 2.1203. With the first rate the provisional flight time is

τ = 2.1203/0.050 = 42.41 fs.

This is later than t₁. At the first crossing 42.41 − 16.76 = 25.65 fs are left. The rate falls by a factor of five, so the time left becomes

25.645 × 0.050/0.010 = 128.22 fs.

The middle segment takes 84.96 fs of this, and the electron reaches the second boundary with 43.27 fs left. Now the rate rises by a factor of five:

43.27 × 0.010/0.050 = 8.65 fs.

The flight ends at

T = 101.72 + 8.65 = 110.37 fs.

The budget confirms the result. The segments spend 0.050 × 16.761 = 0.8381, then 0.010 × 84.956 = 0.8496, and finally 0.050 × 8.653 = 0.4327. The sum is 2.1203 to within rounding.

An independent calculation does without the crossing times. It divides 600 fs into 300,000 cells of 0.002 fs, finds the energy at the middle of each cell, reads off the rate and adds up H. Solving H(T) = −ln r on this grid gives 110.37 fs as well. For 200,000 evenly spaced values of r between 0 and 1, the end times from the two methods differ by at most 0.0027 fs. A difference of this size is expected. The cell that contains a crossing is given a single rate, so up to half its width, 0.001 fs, can carry a rate that is wrong by 0.040 per fs. Each crossing adds an error of at most 0.00004 to H. In the low-rate segment, where only the first crossing has contributed, this amounts to 0.004 fs.

If the rate between the crossings were zero, the budget left at t₁ would be unchanged at t₂. As the outer rates are equal, the same 25.65 fs would be left on exit, and the flight would end at 101.72 + 25.65 = 127.36 fs before rounding of the terms. The grid calculation with zero rate in the middle agrees with this within its tolerance of 0.015 fs.

The cost of a late crossing can be seen with r = 0.30, for which the flight ends in the middle segment, at 53.4 fs. If the first boundary is noticed 1.0 fs late, the end moves to 49.4 fs. The formula of part (f) gives 1.0 × (1 − 5) = −4.0 fs.

### (i) What is the mean flight time, and how far off are the wrong rules?

**Solution.** The survival probabilities at the crossings are S₁ = exp(−0.8381) = 0.4326 and S₂ = exp(−0.8381 − 0.8496) = 0.1850. The mean is

⟨T⟩ = (1 − 0.4326)/0.050 + (0.4326 − 0.1850)/0.010 + 0.1850/0.050
= 11.35 + 24.76 + 3.70
= 39.81 fs.

Averaging the rescaled end times over the 200,000 values of r gives 39.81 fs, and so does the integral of S on the time grid. Drawing a fresh random number at each crossing gives 39.73 fs with a standard error of 0.10 fs, in agreement with part (e). The uniformity of the normalised number was tested too, on those of 200,000 random flights that passed the first crossing. A Kolmogorov–Smirnov test returned a p-value of 0.26, so the sample shows no sign of a departure from uniformity.

With the same trajectory and rates, the wrong rules give the following means.

*Time left unchanged: 20.0 fs.* The end time remains −ln r / 0.050 whatever boundaries are crossed, and its mean is 1/0.050.

*Inverse ratio: 13.1 fs.* In the middle segment the effective rate is 0.050²/0.010 = 0.25 per fs. Almost no electron survives 84.96 fs of this, so the mean is close to 0.5674/0.050 + 0.4326/0.25 = 11.35 + 1.73 = 13.08 fs.

*Restart with the old r: 63.9 fs.* The dead time after the first crossing is 0.8381/0.010 = 83.8 fs, nearly the whole length of the middle segment. Scattering there is almost suppressed, although in truth 0.4326 − 0.1850 = 0.2476 of all flights end in it.

Relative to the correct mean, the errors are −50%, −67% and +61%.

### (j) The real rate varies continuously below the piecewise-constant one. How is it recovered, and what is gained by using two bounds instead of one?

**Solution.** Let λ(t) be the real scattering rate along the trajectory, with λ ≤ Γ everywhere. The difference Γ − λ is assigned to self-scattering, a fictitious event that leaves the state unchanged. When a flight ends, the event is accepted as real with probability λ/Γ, both taken at the end time. Otherwise the electron continues on its trajectory with a new r.

To find the law of the real events, consider an electron that has had none up to t. Whenever its last trial took place, the next one falls between t and t + dt with probability Γ dt, because each new flight follows the law of part (a). The trial is accepted with probability λ/Γ. The product is λ dt, and Γ has cancelled. The argument of part (a) then gives the survival against real events

S_real(t) = exp[−∫₀ᵗ λ dt′].

The choice of Γ doesn't affect the physics, so long as it is nowhere smaller than λ. If λ exceeded Γ, the acceptance probability would have to exceed one. As that is impossible, real events would occur at the rate Γ, and some would be missing.

This also shows what a late crossing costs when Γ is a bound. If the switch to a lower bound comes late, the higher bound stays in use a little longer. It still exceeds λ, so the real events keep their law and only extra trials are spent, provided the acceptance probability is formed with the Γ that generated the flight. The real events are biased if the acceptance uses the Γ of the region the electron has already entered, or if the switch to a higher bound comes so late that λ exceeds the lower one.

The acceptance step needs its own random number. At the end of a flight that started at t = 0, r equals S(T), so it is fixed by the end time. A decision based on it would be settled by T alone and would not be random at given T.

The number of trials measures the cost. A trial occurs in dt with probability Γ dt if no real event has come before, so the mean number of trials up to and including the real event is

n = ∫₀^∞ Γ S_real dt.

For a test, take a model real rate of 0.008 per fs below the boundary and

λ = 0.008 + 0.04 √(1 − 0.30 eV/E) per fs

above it. The square root is less than one, so λ stays below 0.048 per fs and respects both bounds. This form is continuous, but its slope is infinite just above the boundary. It is an illustration, not a calculated GaAs rate.

The integral of S_real gives a mean time of 75.96 fs to the real event. Sampling 200,000 electrons gives 75.97 fs with the two bounds and 76.07 fs with the single bound of 0.050 per fs on all segments. Both agree with the integral within the sampling error allowed, five standard errors.

The single bound needs n = 0.050 × 75.96 = 3.80 trials for each real event. The two bounds need 1.95, about half as many. The saving has a simple origin: each femtosecond spent in the middle segment costs 0.040 fewer trials. The difference of 1.85 trials therefore means that an electron spends 1.85/0.040 = 46 fs there on average before its real event.

The flight of part (h) may itself end in self-scattering. At T = 110.37 fs, k∥ = 0.388 per nm and E = 0.319 eV. The model rate there is 0.018 per fs, and the event is real with probability 0.018/0.050 = 0.36.

### (k) How does the example compare with real GaAs?

**Solution.** The rescaling rule holds for any rates and trajectories that meet its conditions. The numbers depend on the model, and the following effects change them.

*Band shape.* Set α = 0 and keep the starting wavevector, the boundary energy, the rates and r. The crossings move to 46.6 and 71.8 fs, and the flight ends at 42.4 fs, before the first of them, instead of at 110.4 fs. For this starting wavevector, nonparabolicity must therefore be kept. The comparison also changes the starting energy, which is 0.41 eV with α = 0 instead of 0.34 eV. It doesn't show how large the effect of the band shape is at a fixed starting energy.

*Field.* In a short transistor channel the field isn't uniform. At a fixed starting wavevector both crossing times vary as one over the field. A uniform field 10% higher puts them at 15.2 and 92.5 fs, and the same r then gives an end at 104.2 fs, 6% earlier.

*Phonon absorption.* Intervalley scattering by absorption starts one phonon energy, roughly 0.030 eV, below the valley separation. At 300 K the phonon factors of absorption and emission have the ratio N/(N + 1) = exp(−ħω/k_BT) = 0.31, where N is the phonon occupation, ω the phonon frequency and k_B the Boltzmann constant. The ratio of the two rates at a given electron energy is larger, because absorption leads to a higher final energy, where there are more states. If 0.30 eV is the valley separation, the boundary of the bound belongs near 0.27 eV.

*Temperature.* Well above the polar phonon energy, roughly 0.036 eV, emission and absorption together scale about as 2N + 1. This factor is about 1.26 times larger at 400 K than at 300 K. The low bound exceeds the model rate by a factor of 1.25. If the model rate is taken to hold at 300 K and polar phonons supply all of it, this margin is used up at 400 K. The estimate is too rough to show whether the bound still holds there, so it should be raised.

*Lifetime broadening.* The energy ħλ is 5 meV below the boundary and 14 meV at the start, where the electron is 40 meV above the boundary. The finite lifetime alone blurs the onset of scattering on this scale. The field blurs it further, because the energy changes while a collision is in progress. At the crossings |dE/dt| is about 2 meV per fs, and the energy √(ħ|dE/dt|) is about 37 meV. This exceeds ħλ and is comparable to the 44 meV by which the electron sinks below the boundary. The rule is unaffected if the bounds still cover the blurred rate. Just below the boundary the low bound may fail to do so, and the step in the bound should then be placed at a lower energy.

*Occupied final states.* For 10¹⁷ electrons per cm³ with a Maxwellian distribution without drift in a parabolic band, the occupation at energy E varies with temperature as (k_BT)^(−3/2) exp(−E/k_BT). It is largest at k_BT = 2E/3. At the lowest energy of the flight, 0.256 eV, this is about 2000 K, and the occupation is 0.003. Blocking depends on the final state, which lies about 0.036 eV lower after emission of a polar phonon. The largest occupation varies as E^(−3/2), so there it is 0.003 × (0.256/0.220)^(3/2), or about 0.004. A drift of the distribution raises this value for final states along the drift, to at most about 0.025 for a drift velocity of 5 × 10⁷ cm/s. Pauli blocking of such events in this valley remains small here.

*High-field effects.* The field is about one eighth of a rough breakdown field of 400 kV/cm. For tunnelling across a gap G = 1.42 eV, a symmetric two-band model, E² = G²/4 + GAk² with E measured from midgap, gives the exponent πG^(3/2)/(4√A eF) ≈ 350, where F is the field and eF = 0.005 eV/nm. Tunnelling plays no part.

At 50 kV/cm many electrons in GaAs are soon transferred to the higher valleys. The example describes one flight in the central valley, not the steady state. The remaining numerical values are in the numerical output.

Computed results

```
mass 0.067 m0; nonparabolicity 0.6 1/eV
field 50 kV/cm; dk/dt 0.007596 1/(nm fs)
hbar^2/2m 0.56865 eV nm^2; boundary energy 0.30 eV
rate bounds low, high 0.010, 0.050 1/fs
rate bounds low, high 1.0e+13, 5.0e+13 1/s
k transverse, k parallel at start 0.72, -0.45 1/nm
energy at start, at minimum 0.3404, 0.2556 eV
time of minimum energy 59.239 fs
crossing times 16.761, 101.717 fs
survival at crossings 0.4326, 0.1850
r 0.12; budget -ln r 2.1203
first provisional flight time 42.405 fs
crossing 1: time left 25.645 fs, rescaled 128.223 fs
crossing 2: time left 43.266 fs, rescaled 8.653 fs
end of flight by rule 110.371 fs
end of flight by grid integral 110.372 fs
largest end-time difference, 200000 flights 0.0027 fs
mean flight: rule 39.808 fs, integral 39.809 fs
mean flight: segment formula 39.808 fs
mean flight: fresh draw 39.734 +- 0.103 fs
mean flight: wrong rule 'unscaled' 20.000 fs
mean flight: wrong rule 'inverse' 13.079 fs
mean flight: wrong rule 'restart' 63.912 fs
uniformity after crossing 1: KS p-value 0.263
zero rate between crossings: end of flight 127.362 fs
late detection: r 0.3, delay 1.0 fs
late detection: true end 53.357 fs, found 49.355 fs
late detection: predicted shift -4.000 fs
model real rate: floor 0.008, rise 0.04 1/fs
mean time to real event: integral 75.960 fs
same, sampled: stepped 75.974, flat 76.074 fs
trials per real event, stepped: 1.947 (integral 1.948)
trials per real event, flat: 3.795 (integral 3.798)
parabolic band: crossings 46.639, 71.839 fs
parabolic band: end of same flight 42.405 fs
broadening hbar*rate: floor 5.27, start 14.34 meV
phonon energies polar, intervalley 0.036, 0.03 eV
absorption/emission strength at 300 K 0.313
polar phonon scattering, 400 K over 300 K 1.256
headroom of low bound over real rate 1.250
Pauli: density 1e+17 cm^-3, worst occupancy 0.00303
Pauli: worst electron temperature 1977 K
tunnelling: gap 1.42 eV, exponent 352.5
field over rough breakdown field of 400 kV/cm 0.125
```
